**Charge pumping between Weyl nodes: numerical tests and a worked example**

A Weyl node of chirality χ = ±1 gains electrons at the rate χe²**E·B**/(4π²ħ²) per volume, where −e is the electron charge and **E** and **B** are the electric and magnetic fields. This is a number rate; the charge rate is −e times it. The program asserts that diagonalization in an oscillator basis reproduces the Landau levels and the chiral level in crossed fields. It also diagonalizes a two-node lattice with magnetic flux, shifts the occupations along the field, and asserts that the gain in each half of the zone agrees with the formula. The four lattice cases give equal and opposite gains, with signs that follow the chirality and the direction of **B**. Further assertions cover the mixing of a level pair in a slow sweep and the Fermi-level shift for a straight and a curved chiral band. For 9 T and 0.1 V/cm the output gives 5.26 × 10²⁴ electrons per cm³ and second. With rough parameters in the regime of TaAs, the Fermi levels of the two nodes differ by 0.060 meV for the straight band and 0.047 meV for the curved one, which has its top between the nodes. This curved band applies when **B** points from the node with χ = −1 towards the one with χ = +1. With **B** reversed, the band has its bottom between the nodes, and the curvature raises the difference instead of lowering it.

## Numerical check

```python
# Result under test: a Weyl node of chirality chi = +1 or -1 in fields E and B
# gains electrons at the rate  dn/dt = chi e^2 E.B / (4 pi^2 hbar^2)  per volume,
# and the gains of opposite nodes cancel. Electron charge is -e, with e > 0.
# H = chi v sigma.(p + e A); B lies along z; k is the wave number along B.
# Dimensionless continuum tests use the magnetic length and hbar v / length.
import numpy as np
from scipy.constants import e, h, hbar, k as k_boltzmann
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def pump_rate(e_field, b_field):
    """Number rate per volume for chirality +1, SI units."""
    return e**2 * e_field * b_field / (4 * np.pi**2 * hbar**2)


# ---- Continuum node: diagonalize in an oscillator basis of the wrong length ----
def continuum_levels(chi, k, beta, size=120, width=0.8):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    x = width * (lower + lower.T) / np.sqrt(2)
    p = (lower - lower.T) / (1j * np.sqrt(2) * width)
    one = np.eye(size)
    ham = chi * (np.kron(sx, p) + np.kron(sy, x) + k * np.kron(sz, one))
    ham = ham + beta * np.kron(np.eye(2), x)
    energy, vec = np.linalg.eigh(ham)
    # States living at the cut-off of the basis are artefacts of truncation.
    weight = (np.abs(vec.reshape(2, size, -1))**2)[:, :size // 2].sum(axis=(0, 1))
    return energy[(weight > 0.999) & (np.abs(energy) < 2.6)]


worst_level = 0.0
for chi in (1, -1):
    for k in (-0.5, 0.5):
        found = continuum_levels(chi, k, 0.0)
        paired = [s * np.sqrt(k**2 + 2 * n) for n in (1, 2, 3) for s in (1, -1)]
        expected = np.sort(np.array(paired + [-chi * k]))
        assert len(found) == len(expected)
        worst_level = max(worst_level, np.max(np.abs(found - expected)))
assert worst_level < 1e-7

beta_test, k_test = 0.4, 0.5
crossed = {}
for chi in (1, -1):
    levels = continuum_levels(chi, k_test, beta_test)
    crossed[chi] = levels[np.argmin(np.abs(levels))]
    assert np.sum(np.abs(levels) < 1.0) == 1
    assert abs(crossed[chi] + chi * k_test * np.sqrt(1 - beta_test**2)) < 1e-7


# ---- Lattice with two nodes at kz = +pi/2 and -pi/2 (lattice constant a) ----
def lattice_energies(q, kz, hop_y, b_sign, ky=0.37):
    shift = np.roll(np.eye(q), 1, axis=1)
    sin_x = (shift - shift.T) / 2j
    cos_x = (shift + shift.T) / 2
    phase = ky + b_sign * 2 * np.pi * np.arange(q) / q
    mass = (2 - np.cos(kz)) * np.eye(q) - cos_x - np.diag(np.cos(phase))
    ham = np.kron(sx, sin_x) + np.kron(sy, hop_y * np.diag(np.sin(phase)))
    return np.linalg.eigvalsh(ham + np.kron(sz, mass))


a = 1e-9
e_lattice = 1e5
points, moved = 60, 4
kz_grid = -np.pi + (np.arange(points) + 0.5) * 2 * np.pi / points
positive_half = kz_grid > 0
lattice_rows = []
# Each case: cells per flux quantum, Fermi level, y hopping, sign of B.
for q, mu, hop_y, b_sign in ((30, 0.0, 1.0, 1), (60, 0.45, 0.7, 1),
                             (30, 0.0, -0.7, 1), (30, 0.0, 1.0, -1)):
    filled = np.array([np.sum(lattice_energies(q, kz, hop_y, b_sign) < mu)
                       for kz in kz_grid])
    if mu > 0:
        assert filled.max() > filled[-1]  # a higher Landau level is occupied
    # With E > 0 the electrons move towards smaller kz.
    change = np.roll(filled, -moved) - filled
    b_lattice = b_sign * h / (e * q * a**2)
    duration = hbar * (moved * 2 * np.pi / (points * a)) / (e * e_lattice)
    gains = []
    for half, node_sign in ((positive_half, 1), (~positive_half, -1)):
        gain = change[half].sum() / (points * a * q * a**2)
        chirality = node_sign * np.sign(hop_y)
        formula = chirality * pump_rate(e_lattice, b_lattice) * duration
        assert abs(gain / formula - 1) < 1e-9
        gains.append(gain)
    lattice_rows.append((q, mu, hop_y, b_sign, gains[0], gains[1]))

# ---- Non-adiabatic admixture of a level pair with half-gap 1, sweep rate r ----
sweep = 0.05
t_start = -200.0
start = np.linalg.eigh(sweep * t_start * sz + sx)[1][:, 0].astype(complex)
run = solve_ivp(lambda t, y: -1j * ((sweep * t * sz + sx) @ y), (t_start, 0.0),
                start, method="DOP853", rtol=1e-9, atol=1e-11)
admixture_numeric = abs(run.y[:, -1].sum()) / np.sqrt(2)
admixture_formula = sweep / 4
# Higher orders in the sweep rate and the finite start time enter below 2 %.
assert abs(admixture_numeric / admixture_formula - 1) < 0.02

# ---- Worked example: one node pair, rough values in the regime of TaAs ----
velocity = 3e5            # m/s
b_field = 9.0             # T
e_field = 10.0            # V/m
fermi = 15e-3 * e         # J above the nodes
separation = 0.8e9        # 1/m
tau = 10e-12              # s, relaxation between nodes
tau_inside = 0.4e-12      # s, scattering inside a node
temperature = 2.0         # K

length = np.sqrt(hbar / (e * b_field))
degeneracy = e * b_field / h
first_level = velocity * np.sqrt(2 * hbar * e * b_field)
rate = pump_rate(e_field, b_field)
imbalance = rate * tau
filling = degeneracy * fermi / (2 * np.pi * hbar * velocity)
thermal = k_boltzmann * temperature
k0 = separation / 2
k_axis = np.linspace(0.0, separation, 200001)
linear_band = -hbar * velocity * (k_axis - k0)
curved_band = -hbar * velocity * (k_axis**2 - k0**2) / (2 * k0)


def fermi_shift(band):
    """Fermi-level rise that stores the pumped density in the chiral level."""
    before = expit((fermi - band) / thermal)

    def excess(shift):
        after = expit((fermi + shift - band) / thermal)
        stored = degeneracy * trapezoid(after - before, k_axis) / (2 * np.pi)
        return stored / imbalance - 1
    return brentq(excess, 0.0, 1e-3 * e, xtol=1e-30, rtol=1e-12)


shift_linear = fermi_shift(linear_band)
shift_curved = fermi_shift(curved_band)
band_top = hbar * velocity * k0 / 2
speed_ratio = np.sqrt(1 - fermi / band_top)
assert abs(shift_linear / (velocity * e * e_field * tau) - 1) < 1e-6
# The finite shift and temperature give curved-band corrections below 0.2 %.
assert abs(shift_curved / (speed_ratio * velocity * e * e_field * tau) - 1) < 2e-3
assert fermi < first_level and fermi < band_top

mev = 1e-3 * e
print("TESTS")
print(f"largest Landau-level error, units hbar v/length: {worst_level:.1e}")
print(f"crossed-field test: beta = {beta_test}, k length = {k_test}")
print(f"chiral energy, chi=+1, units hbar v/length: {crossed[1]:.6f}")
print(f"chiral energy, chi=-1, units hbar v/length: {crossed[-1]:.6f}")
print(f"lattice: a = {a*1e9:.1f} nm, {points} kz points, moved by {moved}")
print("lattice gains in 1e-3 nm^-3 for kz>0 and kz<0:")
for q, mu, hop_y, b_sign, plus, minus in lattice_rows:
    print(f" q={q}, mu={mu}, hop_y={hop_y}, sign B={b_sign:+d}: "
          f"{plus*1e-24:+.6f}, {minus*1e-24:+.6f}")
print(f"admixture amplitude, numerical: {admixture_numeric:.6f}")
print(f"admixture amplitude, first order: {admixture_formula:.6f}")
print("EXAMPLE INPUTS")
print(f"velocity: {velocity:.1e} m/s")
print(f"magnetic field: {b_field:.1f} T")
print(f"electric field: {e_field/100:.2f} V/cm")
print(f"Fermi level above nodes: {fermi/mev:.1f} meV")
print(f"node separation: {separation*1e-9:.2f} nm^-1")
print(f"internode time: {tau*1e12:.1f} ps")
print(f"scattering time inside node: {tau_inside*1e12:.1f} ps")
print(f"temperature: {temperature:.1f} K")
print("EXAMPLE RESULTS")
print(f"magnetic length: {length*1e9:.3f} nm")
print(f"states per area: {degeneracy*1e-4:.4e} cm^-2")
print(f"first Landau level at k=0: {first_level/mev:.2f} meV")
print(f"speed of k: {e*e_field/hbar*1e-9:.4e} nm^-1 s^-1")
print(f"number rate, chi=+1: {rate*1e-6:.4e} cm^-3 s^-1")
print(f"number rate, chi=+1: {rate:.4e} m^-3 s^-1")
print(f"charge rate, chi=+1: {-e*rate*1e-6:.4e} C cm^-3 s^-1")
print(f"steady density change per node, magnitude: {imbalance*1e-6:.4e} cm^-3")
print(f"chiral-level density from node to Fermi level: {filling*1e-6:.4e} cm^-3")
print(f"density change / that density: {imbalance/filling:.3e}")
print(f"Fermi-level shift per node, linear band: {shift_linear/mev:.5f} meV")
print(f"Fermi-level splitting, linear band: {2*shift_linear/mev:.5f} meV")
print("NEGLECTED EFFECTS")
print(f"top of curved chiral band: {band_top/mev:.2f} meV")
print(f"Fermi speed ratio, curved/linear: {speed_ratio:.4f}")
print(f"Fermi-level splitting, curved band: {2*shift_curved/mev:.5f} meV")
print(f"thermal energy: {thermal/mev:.4f} meV")
print(f"first-level occupation at k=0: {expit((fermi-first_level)/thermal):.2e}")
print(f"broadening hbar/scattering time: {hbar/tau_inside/mev:.3f} meV")
print(f"non-adiabatic amplitude E/(8vB): {e_field/(8*velocity*b_field):.2e}")
print(f"transverse-field ratio if E were turned, E/(vB): "
      f"{e_field/(velocity*b_field):.2e}")
print(f"k displacement in internode time: {e*e_field*tau/hbar*1e-9:.3e} nm^-1")
print(f"displacement / half separation: {e*e_field*tau/(hbar*k0):.2e}")
print("done: every assertion held")
```

Running it gives:

```
TESTS
largest Landau-level error, units hbar v/length: 4.0e-15
crossed-field test: beta = 0.4, k length = 0.5
chiral energy, chi=+1, units hbar v/length: -0.458258
chiral energy, chi=-1, units hbar v/length: 0.458258
lattice: a = 1.0 nm, 60 kz points, moved by 4
lattice gains in 1e-3 nm^-3 for kz>0 and kz<0:
 q=30, mu=0.0, hop_y=1.0, sign B=+1: +2.222222, -2.222222
 q=60, mu=0.45, hop_y=0.7, sign B=+1: +1.111111, -1.111111
 q=30, mu=0.0, hop_y=-0.7, sign B=+1: -2.222222, +2.222222
 q=30, mu=0.0, hop_y=1.0, sign B=-1: -2.222222, +2.222222
admixture amplitude, numerical: 0.012532
admixture amplitude, first order: 0.012500
EXAMPLE INPUTS
velocity: 3.0e+05 m/s
magnetic field: 9.0 T
electric field: 0.10 V/cm
Fermi level above nodes: 15.0 meV
node separation: 0.80 nm^-1
internode time: 10.0 ps
scattering time inside node: 0.4 ps
temperature: 2.0 K
EXAMPLE RESULTS
magnetic length: 8.552 nm
states per area: 2.1762e+11 cm^-2
first Landau level at k=0: 32.65 meV
speed of k: 1.5193e+07 nm^-1 s^-1
number rate, chi=+1: 5.2620e+24 cm^-3 s^-1
number rate, chi=+1: 5.2620e+30 m^-3 s^-1
charge rate, chi=+1: -8.4307e+05 C cm^-3 s^-1
steady density change per node, magnitude: 5.2620e+13 cm^-3
chiral-level density from node to Fermi level: 2.6310e+16 cm^-3
density change / that density: 2.000e-03
Fermi-level shift per node, linear band: 0.03000 meV
Fermi-level splitting, linear band: 0.06000 meV
NEGLECTED EFFECTS
top of curved chiral band: 39.49 meV
Fermi speed ratio, curved/linear: 0.7875
Fermi-level splitting, curved band: 0.04724 meV
thermal energy: 0.1723 meV
first-level occupation at k=0: 3.26e-45
broadening hbar/scattering time: 1.646 meV
non-adiabatic amplitude E/(8vB): 4.63e-07
transverse-field ratio if E were turned, E/(vB): 3.70e-06
k displacement in internode time: 1.519e-04 nm^-1
displacement / half separation: 3.80e-04
done: every assertion held
```
